# Why the Schottky product ignores Fermi level and atomic chemical potentials: test program

```python
"""
Result under test: in an ionic crystal MX that can exchange whole formula
units with its surface, the site fractions of the fully charged vacancies obey
    x(V_M^-) * x(V_X^+) = exp(-G_S/kT),   G_S = G_M + G_X + g,
whatever the Fermi level E_F and the separate chemical potentials mu_M, mu_X.
G_M, G_X : free energies to remove an atom and leave V_M^- or V_X^+
           (electrons counted from the valence band edge)
g        : free energy of one perfect formula unit
Part 1 sums all states of a small closed crystal; neither mu nor E_F enters.
Part 2 solves charge neutrality for rough parameters in the regime of NaCl.
"""
import numpy as np
from scipy.special import gammaln, logsumexp
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy.constants import k, e, h, m_e, epsilon_0, pi

# ---------- Part 1: closed crystal, all energies in units of kT ----------
LOG_FACT = gammaln(np.arange(8000) + 1.0)
G_M, G_X, G_CELL = 16.0, 13.2, -20.0
GAP, LEVEL_M, LEVEL_X = 11.0, 4.3, 6.7   # band gap, vacancy charge levels
K_MODEL = np.exp(-(G_M + G_X + G_CELL))
OFFSET = 250


def band_log_weight(n_cat, n_an):
    """ln of the sum over electrons n and holes p at each fixed p - n.
    One conduction state per cation and one valence state per anion."""
    excess = np.arange(-OFFSET, OFFSET + 1)[None, :]
    n = np.arange(200)[:, None]
    p = n + excess
    q = np.maximum(p, 0)
    logs = (LOG_FACT[n_cat] - LOG_FACT[n] - LOG_FACT[n_cat - n] - GAP * n
            + LOG_FACT[n_an] - LOG_FACT[q] - LOG_FACT[n_an - q])
    return logsumexp(np.where(p >= 0, logs, -np.inf), axis=0)


def closed_crystal(n_cat, n_an, n_don=0, charge=0, cells=None):
    """Sum over cell number and all vacancy and carrier numbers.
    Atom numbers and total charge are fixed; cells=None lets the crystal grow."""
    if cells is None:
        v_cat = np.arange(120)
    else:
        v_cat = np.array([cells - n_cat - n_don])
    v_cat = v_cat[:, None, None]
    a = np.arange(90)[None, :, None]      # number of V_M^-
    b = np.arange(90)[None, None, :]      # number of V_X^+
    v_an = v_cat + n_cat + n_don - n_an
    size = n_an + v_an
    a0, b0 = v_cat - a, v_an - b          # neutral vacancies
    part_a = np.where(a0 >= 0, -LOG_FACT[a] - LOG_FACT[np.maximum(a0, 0)]
                      - a * G_M - a0 * (G_M - LEVEL_M), -np.inf)
    part_b = np.where(b0 >= 0, -LOG_FACT[b] - LOG_FACT[np.maximum(b0, 0)]
                      - b * G_X - b0 * (G_X + LEVEL_X), -np.inf)
    base = (2 * LOG_FACT[size] - size * G_CELL - LOG_FACT[n_cat]
            - LOG_FACT[n_an] - LOG_FACT[n_don])
    band = band_log_weight(n_cat, n_an)
    log_w = base + part_a + part_b + band[charge - n_don + a - b + OFFSET]
    top = log_w.max()
    w = np.exp(log_w - top)
    z = w.sum()
    w /= z
    s2 = size.astype(float) ** 2
    return {"lnz": top + np.log(z), "a": (w * a).sum(), "b": (w * b).sum(),
            "size": (w * size).sum(), "charged": (w * (a * b / s2)).sum(),
            "total": (w * (v_cat * v_an / s2)).sum(),
            "mixed": (w * (a * b0 / s2)).sum()}


def potentials(n_cat, n_an, n_don, cells=None):
    """mu_M, mu_X, E_F as central differences of the free energy -ln Z."""
    def lnz(dc, da, dq):
        return closed_crystal(n_cat + dc, n_an + da, n_don, dq, cells)["lnz"]
    return (-(lnz(1, 0, 0) - lnz(-1, 0, 0)) / 2,
            -(lnz(0, 1, 0) - lnz(0, -1, 0)) / 2,
            -(lnz(0, 0, -1) - lnz(0, 0, 1)) / 2)


print("CLOSED CRYSTAL (energies in kT)")
print(f"G_M {G_M:.1f}, G_X {G_X:.1f}, g {G_CELL:.1f}, "
      f"G_S {G_M + G_X + G_CELL:.1f}")
print(f"gap {GAP:.1f}, V_M level {LEVEL_M:.1f}, V_X level {LEVEL_X:.1f}")
print(f"exp(-G_S/kT) = {K_MODEL:.6e}")
samples = [("stoichiometric", 1500, 1500, 0), ("X-poor", 1500, 1460, 0),
           ("X-rich", 1460, 1500, 0), ("donor-doped", 1470, 1500, 15)]
records = []
worst_single = 0.0
for name, n_cat, n_an, n_don in samples:
    r = closed_crystal(n_cat, n_an, n_don)
    mu_m, mu_x, ef = potentials(n_cat, n_an, n_don)
    # exact counting result; only truncation and rounding remain
    assert abs(r["charged"] / K_MODEL - 1) < 1e-7
    # single-vacancy laws: small errors from the finite size and from the
    # band states that come with each added atom
    err_m = np.log(r["a"] / n_cat) + G_M + mu_m - ef
    err_x = np.log(r["b"] / n_an) + G_X + mu_x + ef
    worst_single = max(worst_single, abs(err_m), abs(err_x))
    assert abs(mu_m + mu_x - G_CELL) < 0.1   # occupation and band states
    records.append((mu_m, mu_x, ef, r))
    print(f"{name}: atoms M {n_cat}, X {n_an}, donors {n_don}")
    print(f"  E_F {ef:.3f}, mu_M {mu_m:.3f}, mu_X {mu_x:.3f}, "
          f"sum {mu_m + mu_x:.3f}")
    print(f"  mean numbers V_M^- {r['a']:.2f}, V_X^+ {r['b']:.2f}")
    print(f"  charged product {r['charged']:.6e}, total {r['total']:.3e}")
assert worst_single < 0.1
print(f"worst log error of single-vacancy laws {worst_single:.3f}")
mus = [x[0] for x in records]
efs = [x[2] for x in records]
totals = [x[3]["total"] for x in records]
assert max(mus) - min(mus) > 2 and max(efs) - min(efs) > 1.5
assert max(totals) / min(totals) > 1.15

# An unbalanced pair, V_M^- with V_X^0, must follow exp(E_F/kT).
log_mixed = np.log(records[1][3]["mixed"] / records[2][3]["mixed"])
shift_ef = records[1][2] - records[2][2]
assert abs(log_mixed - shift_ef) < 0.1       # finite-size difference
print(f"V_M^- V_X^0, X-poor/X-rich: ln ratio {log_mixed:.3f}, "
      f"E_F shift {shift_ef:.3f}")

# Frozen cell number: formula units cannot be exchanged, the law must fail.
frozen = closed_crystal(1440, 1440, 0, 0, 1500)
mu_m, mu_x, _ = potentials(1440, 1440, 0, 1500)
log_excess = np.log(frozen["charged"] / K_MODEL)
predicted = -(mu_m + mu_x - G_CELL) + 2 * np.log(1440 / 1500)
assert log_excess > 1 and abs(log_excess - predicted) < 0.1
print(f"frozen cells: product/K {np.exp(log_excess):.3f}, "
      f"from mu sum {np.exp(predicted):.3f}")

# MX2 crystal with V_M^(2-) and V_X^+: one cation and two anion vacancies.
g_cat2, g_an2, g_cell2 = 15.7, 13.0, -30.0
k_mx2 = np.exp(-(g_cat2 + 2 * g_an2 + g_cell2))
for n_an in (1980, 2020):
    cells = np.arange(1000, 1150)
    cells = cells[2 * cells >= n_an]
    a, b = cells - 1000, 2 * cells - n_an
    log_w = (LOG_FACT[cells] + LOG_FACT[2 * cells] - LOG_FACT[a]
             - LOG_FACT[b] - a * g_cat2 - b * g_an2 - cells * g_cell2)
    w = np.exp(log_w - logsumexp(log_w))
    # distinct-pair count b(b-1) removes the self-pair of a finite crystal
    prod = (w * a * b * (b - 1.0)
            / (cells * 2.0 * cells * (2.0 * cells - 1))).sum()
    assert abs(prod / k_mx2 - 1) < 1e-7
    print(f"MX2, holes minus electrons {n_an - 2000}: "
          f"product {prod:.5e}, exp(-G_S/kT) {k_mx2:.5e}")

# ---------- Part 2: rough parameters in the regime of NaCl ----------
T = 700.0                         # K
A_NM, EPS_R = 0.57, 7.0           # cubic lattice constant, static permittivity
GM_EV, GX_EV = 6.8, -1.3          # vacancies, elements as reference, E_F = 0
FORM_EV = -3.6                    # formation free energy of MX
GAP_EV, LEVM_EV, LEVX_EV = 8.0, 1.0, 5.8
DOPANT = 2e-6                     # divalent cations per cation site
kt = k * T / e
cell_density = 4 / (A_NM * 1e-7) ** 3                    # cm^-3
band_density = 2 * (2 * pi * m_e * k * T / h**2) ** 1.5 * 1e-6
band_per_cell = band_density / cell_density              # free-electron mass
gs = GM_EV + GX_EV + FORM_EV
ks = np.exp(-gs / kt)


def populations(ef, dmu_m, donor):
    dmu_x = FORM_EV - dmu_m
    cat = np.exp(-(GM_EV + dmu_m - ef) / kt)
    an = np.exp(-(GX_EV + dmu_x + ef) / kt)
    cat0 = 2 * cat * np.exp((LEVM_EV - ef) / kt)         # spin factor 2
    an0 = 2 * an * np.exp((ef - LEVX_EV) / kt)
    n = band_per_cell * np.exp((ef - GAP_EV) / kt)
    p = band_per_cell * np.exp(-ef / kt)
    return cat, an, cat0, an0, an + donor + p - cat - n


print("NaCl-LIKE EXAMPLE (rough parameters)")
print(f"T {T:.0f} K, kT {kt:.5f} eV, a {A_NM} nm, eps_r {EPS_R}")
print(f"G_M {GM_EV} eV, G_X {GX_EV} eV, formation {FORM_EV} eV")
print(f"gap {GAP_EV} eV, V_M level {LEVM_EV} eV, V_X level {LEVX_EV} eV")
print(f"G_S {gs:.2f} eV, K_S {ks:.4e}, sqrt(K_S) {np.sqrt(ks):.4e}")
print(f"sites of each kind {cell_density:.3e} cm^-3, dopant {DOPANT:.1e}")
print("dmu_M/eV dopant E_F/eV x(V_M-) x(V_X+) product total-product")
states = {}
largest = 0.0
for dmu_m, donor in ((0.0, 0.0), (FORM_EV / 2, 0.0), (FORM_EV, 0.0),
                     (0.0, DOPANT), (FORM_EV, DOPANT)):
    ef = brentq(lambda x: populations(x, dmu_m, donor)[4], 0.5, 7.5,
                xtol=1e-13)
    cat, an, cat0, an0, _ = populations(ef, dmu_m, donor)
    # neutrality with carriers against the closed form without carriers
    closed = donor / 2 + np.sqrt(donor**2 / 4 + ks)
    assert abs(cat / closed - 1) < 1e-6
    total = (cat + cat0) * (an + an0)
    largest = max(largest, cat + cat0, an + an0)
    states[(dmu_m, donor)] = (cat, an, total)
    print(f"{dmu_m:5.2f} {donor:.0e} {ef:.3f} {cat:.3e} {an:.3e} "
          f"{cat * an:.3e} {total:.3e}")
assert states[(0.0, 0.0)][2] > 2 * states[(FORM_EV, 0.0)][2]
x_s = states[(FORM_EV, 0.0)][0]
print(f"undoped V_M^- density {x_s * cell_density:.3e} cm^-3")

# Sizes of neglected effects
bjerrum = e**2 / (4 * pi * epsilon_0 * EPS_R * k * T) * 1e9     # nm
print(f"Coulomb length e^2/(4 pi eps kT) {bjerrum:.3f} nm")
for label, donor in (("undoped", 0.0), ("doped", DOPANT)):
    cat, an, _ = states[(FORM_EV, donor)]
    ions = (cat + an + donor) * cell_density * 1e-21            # nm^-3, dopants as mobile, unpaired ions
    screen = 1 / np.sqrt(4 * pi * bjerrum * ions)
    # half the energy of a unit charge in its own screening cloud, in kT
    cloud = quad(lambda r: 4 * pi * r**2 * (bjerrum / r)
                 * np.exp(-r / screen) / (4 * pi * r * screen**2),
                 0, 60 * screen)[0] / 2
    assert abs(cloud / (bjerrum / (2 * screen)) - 1) < 1e-6
    print(f"{label}: screening length {screen:.2f} nm, "
          f"product raised by factor {np.exp(2 * cloud):.3f}")
pair = 6 * x_s * np.exp(bjerrum / (A_NM / 2))
dop_pair = (12 * states[(FORM_EV, DOPANT)][0]
            * np.exp(bjerrum / (A_NM / np.sqrt(2))))
print(f"vacancy pairs per free vacancy, undoped {pair:.3f}")
print(f"dopant-vacancy pairs per free dopant, depletion by pairing ignored {dop_pair:.3f}")
print(f"largest vacancy site fraction {largest:.2e}")
print(f"0.1 eV error in G_S changes product by factor {np.exp(0.1 / kt):.2f}")
print("tests ok")
```

Output:

```
CLOSED CRYSTAL (energies in kT)
G_M 16.0, G_X 13.2, g -20.0, G_S 9.2
gap 11.0, V_M level 4.3, V_X level 6.7
exp(-G_S/kT) = 1.010394e-04
stoichiometric: atoms M 1500, X 1500, donors 0
  E_F 5.500, mu_M -5.917, mu_X -14.117, sum -20.034
  mean numbers V_M^- 15.07, V_X^+ 15.07
  charged product 1.010394e-04, total 1.695e-04
X-poor: atoms M 1500, X 1460, donors 0
  E_F 6.640, mu_M -4.245, mu_X -15.808, sum -20.054
  mean numbers V_M^- 8.81, V_X^+ 25.60
  charged product 1.010394e-04, total 2.136e-04
X-rich: atoms M 1460, X 1500, donors 0
  E_F 4.360, mu_M -7.608, mu_X -12.445, sum -20.054
  mean numbers V_M^- 25.60, V_X^+ 8.81
  charged product 1.010394e-04, total 2.136e-04
donor-doped: atoms M 1470, X 1500, donors 15
  E_F 5.687, mu_M -6.165, mu_X -13.881, sum -20.046
  mean numbers V_M^- 22.81, V_X^+ 9.89
  charged product 1.010394e-04, total 1.705e-04
worst log error of single-vacancy laws 0.023
V_M^- V_X^0, X-poor/X-rich: ln ratio 2.280, E_F shift 2.280
frozen cells: product/K 9.404, from mu sum 9.630
MX2, holes minus electrons -20: product 8.29382e-06, exp(-G_S/kT) 8.29382e-06
MX2, holes minus electrons 20: product 8.29382e-06, exp(-G_S/kT) 8.29382e-06
NaCl-LIKE EXAMPLE (rough parameters)
T 700 K, kT 0.06032 eV, a 0.57 nm, eps_r 7.0
G_M 6.8 eV, G_X -1.3 eV, formation -3.6 eV
gap 8.0 eV, V_M level 1.0 eV, V_X level 5.8 eV
G_S 1.90 eV, K_S 2.0922e-14, sqrt(K_S) 1.4464e-07
sites of each kind 2.160e+22 cm^-3, dopant 2.0e-06
dmu_M/eV dopant E_F/eV x(V_M-) x(V_X+) product total-product
 0.00 0e+00 5.850 1.446e-07 1.446e-07 2.092e-14 1.168e-13
-1.80 0e+00 4.050 1.446e-07 1.446e-07 2.092e-14 2.092e-14
-3.60 0e+00 2.250 1.446e-07 1.446e-07 2.092e-14 2.092e-14
 0.00 2e-06 6.009 2.010e-06 1.041e-08 2.092e-14 1.353e-12
-3.60 2e-06 2.409 2.010e-06 1.041e-08 2.092e-14 2.092e-14
undoped V_M^- density 3.124e+15 cm^-3
Coulomb length e^2/(4 pi eps kT) 3.410 nm
undoped: screening length 61.11 nm, product raised by factor 1.057
doped: screening length 16.39 nm, product raised by factor 1.231
vacancy pairs per free vacancy, undoped 0.136
dopant-vacancy pairs per free dopant, depletion by pairing ignored 0.114
largest vacancy site fraction 2.01e-06
0.1 eV error in G_S changes product by factor 5.25
tests ok
```
